# Hole trapping and oxygen chemical diffusion in an acceptor-doped perovskite: a numerical check

```python
"""
Result under test: with locally equilibrated hole trapping the chemical
diffusivity of oxygen in an acceptor-doped perovskite is
    D = t_h*D_V + t_V*chi*D_h,   chi = dp/dP,
v: oxygen vacancies (charge +2), p: free holes, q: trapped holes, P = p + q,
A: acceptors (= traps), K: trap mass-action constant, p*(A-q) = K*q,
D_V, D_h: diffusivities of vacancies and free holes,
t_V, t_h: shares of vacancies and holes in the conductivity.
Lengths in cm, concentrations in cm^-3, energies in eV, times in s.
Material parameters are rough values for iron-doped SrTiO3 near 900 K.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from mpmath import mp

mp.dps = 40

# ---- inputs (rough values) ----
temperature = 900.0
A = 1.0e19
band_states = 1.0e21
trap_depth = 0.85
mobility_h = 0.1
mobility_V = 1.0e-4
eps_r = 100.0
thickness = 0.05
filling_example = 0.2

kT = const.k * temperature / const.e
D_h = mobility_h * kT
D_V = mobility_V * kT / 2
eps = eps_r * const.epsilon_0 / 100          # F/cm
screen = const.e / (eps * kT)                # e^2/(eps kT), in cm
K = band_states * np.exp(-trap_depth / kT)
k_wave = np.pi / thickness
capture_langevin = const.e * mobility_h / eps


def chi_formula(p, K_trap):
    return 1 / (1 + A * K_trap / (K_trap + p)**2)


def diffusivity(v, p, chi):
    """Return total, vacancy term, hole term and t_V."""
    t_V = 4 * v * D_V / (4 * v * D_V + p * D_h)
    vacancy_term = (1 - t_V) * D_V
    hole_term = t_V * chi * D_h
    return vacancy_term + hole_term, vacancy_term, hole_term, t_V


def state(filling, K_trap):
    p = K_trap * filling / (1 - filling)
    q = filling * A
    return (A - p - q) / 2, p, q


def slow_mode_diffusivity(v, p, capture):
    """Slowest nonzero decay rate over k^2 from drift, diffusion, Poisson
    and trapping kinetics; no neutrality or local equilibrium assumed."""
    k2 = mp.mpf(k_wave)**2
    charges = (2, 1, 1)
    empty = A * K / (K + p)
    M = mp.matrix(3, 3)
    for j in range(3):
        M[0, j] = mp.mpf(D_V) * 2 * v * screen * charges[j]
        M[1, j] = mp.mpf(D_h) * p * screen * charges[j]
    M[0, 0] += D_V * k2
    M[1, 1] += D_h * k2
    take = mp.mpf(capture) * empty
    release = mp.mpf(capture) * (K + p)
    M[1, 1] += take
    M[1, 2] -= release
    M[2, 1] -= take
    M[2, 2] += release
    eigenvalues, _ = mp.eig(M)
    rates = sorted(mp.re(x) for x in eigenvalues)
    # frozen traps have one static mode with zero rate
    return float(rates[1 if capture == 0 else 0] / k2)


def equilibrium_holes(v, interacting=False):
    """Free holes at given v from neutrality and trap equilibrium."""
    total = A - 2 * v

    def excess(p):
        activity = p
        if interacting:
            kappa = np.sqrt(screen * (6 * v + 2 * p))
            activity = p * np.exp(-screen * kappa / (4 * np.pi))
        return p + A * activity / (K + activity) - total
    return brentq(excess, 0.0, total, rtol=1e-14, maxiter=300)


def oxygen_potential(v, interacting=False):
    """mu_O/kT = 2 mu_h/kT - mu_V/kT, up to a constant."""
    p = equilibrium_holes(v, interacting)
    value = 2 * np.log(p) - np.log(v)
    if interacting:   # Debye-Hueckel: ln(gamma) = -z^2 l_B kappa / 2
        kappa = np.sqrt(screen * (6 * v + 2 * p))
        value += screen * kappa / (4 * np.pi)
    return value


def thermodynamic_factor(v, interacting=False):
    """d(mu_O/kT)/dc_O by central difference, with dc_O = -dv."""
    h = 1e-5 * v
    return -(oxygen_potential(v + h, interacting)
             - oxygen_potential(v - h, interacting)) / (2 * h)


# ---- tests at low, medium and high trap filling ----
table = []
for filling in (0.02, filling_example, 0.8):
    v, p, q = state(filling, K)
    chi = chi_formula(p, K)
    h = 1e-5 * v
    chi_numeric = -(equilibrium_holes(v + h)
                    - equilibrium_holes(v - h)) / (4 * h)
    assert abs(chi_numeric / chi - 1) < 1e-5
    assert abs(thermodynamic_factor(v) / (1 / v + 4 * chi / p) - 1) < 1e-5
    D_formula = diffusivity(v, p, chi)[0]
    D_mode = slow_mode_diffusivity(v, p, capture_langevin)
    assert abs(D_mode / D_formula - 1) < 1e-5
    # frozen trap occupation: same v and p, but chi = 1
    D_frozen = slow_mode_diffusivity(v, p, 0)
    assert abs(D_frozen / diffusivity(v, p, 1.0)[0] - 1) < 1e-4
    # the free fraction p/P in place of the derivative must fail when filled
    D_ratio = diffusivity(v, p, p / (p + q))[0]
    if filling > 0.1:
        assert abs(D_ratio / D_mode - 1) > 0.05
    table.append((filling, chi, p / (p + q), D_formula, D_mode, D_ratio))

# ---- worked example ----
v, p, q = state(filling_example, K)
chi = chi_formula(p, K)
D_total, vacancy_term, hole_term, t_V = diffusivity(v, p, chi)
D_frozen = slow_mode_diffusivity(v, p, 0)
rate = D_total * k_wave**2

# trap-free crystal with the same oxygen content: all holes are free
D_trapfree = diffusivity(v, p + q, 1.0)[0]
assert abs(slow_mode_diffusivity(v, p + q, 0) / D_trapfree - 1) < 1e-4

# slow traps: relaxation rate of the traps is only five times the decay rate
release = 5 * rate
D_slow = slow_mode_diffusivity(v, p, release / (K + p))
gamma = D_slow * k_wave**2
gain = A * K / (K + p)**2
chi_slow = (release - gamma) / (release - gamma + release * gain)
assert abs(diffusivity(v, p, chi_slow)[0] / D_slow - 1) < 1e-4
assert D_slow < 0.97 * D_total
capture_needed = 100 * rate / (K + p)

# ---- size of neglected effects ----
p_int = equilibrium_holes(v, True)
D_interacting = (v * D_V * p_int * D_h / (4 * v * D_V + p_int * D_h)
                 * thermodynamic_factor(v, True))
debye = 1 / np.sqrt(screen * (6 * v + 2 * p))
lattice = 0.39e-7
binding = 0.3
pair_ratio = 2 * (A - q) * lattice**3 * np.exp(binding / kT)
gap = 2.7
electron_ratio = band_states**2 * np.exp(-gap / kT) / p**2
spacing = A**(-1 / 3)
decay_length = 0.2e-7
D_hop = 1e13 * np.exp(-2 * spacing / decay_length) * spacing**2 / 6
hop_ratio = q * D_hop / (p * D_h)
K_deep = band_states * np.exp(-(trap_depth + 0.05) / kT)
v_deep, p_deep, _ = state(filling_example, K_deep)
D_deep = diffusivity(v_deep, p_deep, chi_formula(p_deep, K_deep))[0]
surface_k = 1e-4

# ---- output ----
print(f"temperature {temperature:.0f} K, kT {kT:.5f} eV")
print(f"acceptors A {A:.2e} cm^-3")
print(f"valence band states {band_states:.2e} cm^-3")
print(f"trap depth {trap_depth:.2f} eV, K {K:.4e} cm^-3")
print(f"mobility: holes {mobility_h:.2e}, vacancies {mobility_V:.2e} cm2/Vs")
print(f"D_h {D_h:.4e} cm2/s, D_V {D_V:.4e} cm2/s")
print(f"relative permittivity {eps_r:.0f}")
print(f"slab thickness {thickness*10:.2f} mm, both faces open")
print(f"trap filling f {filling_example:.2f}")
print(f"free holes p {p:.4e} cm^-3")
print(f"trapped holes q {q:.4e} cm^-3")
print(f"vacancies v {v:.4e} cm^-3")
print(f"t_V {t_V:.4f}, t_h {1-t_V:.4f}")
print(f"chi = dp/dP {chi:.4e}, p/P {p/(p+q):.4e}")
print(f"chi*D_h {chi*D_h:.4e} cm2/s")
print(f"vacancy term t_h*D_V {vacancy_term:.4e} cm2/s")
print(f"hole term t_V*chi*D_h {hole_term:.4e} cm2/s")
print(f"hole term with chi=1 {t_V*D_h:.4e} cm2/s")
print(f"chemical diffusivity {D_total:.4e} cm2/s = {D_total*1e-4:.4e} m2/s")
print(f"frozen traps, from modes {D_frozen:.4e} cm2/s")
print(f"trap-free crystal, same v {D_trapfree:.4e} cm2/s")
print(f"trap-free / trapping diffusivity {D_trapfree/D_total:.3f}")
print(f"relaxation time {1/rate:.3f} s, rate {rate:.4e} 1/s")
print("filling, chi, p/P, D formula, D modes, D with p/P (cm2/s):")
for row in table:
    print(f" {row[0]:.2f} " + " ".join(f"{x:.4e}" for x in row[1:]))
print("chi/(p/P), 1/(1-f) at each filling:")
for row in table:
    print(f" {row[0]:.2f} {row[1]/row[2]:.4f} {1/(1-row[0]):.4f}")
print(f"Langevin capture coefficient {capture_langevin:.3e} cm3/s")
print(f"trap relaxation rate at fixed p {capture_langevin*(K+p):.3e} 1/s")
print(f"capture rate of free holes {capture_langevin*(A-q):.3e} 1/s")
print(f"capture coefficient for r = 100*rate {capture_needed:.3e} cm3/s")
print(f"D with r = 5*rate {D_slow:.4e} cm2/s")
print(f"Debye length if acceptors were mobile too {debye*1e7:.2f} nm")
print(f"D with Debye-Hueckel terms {D_interacting:.4e} cm2/s")
print(f"change by Debye-Hueckel {100*(D_interacting/D_total-1):.2f} %")
print(f"paired/free vacancies, binding {binding:.1f} eV: {pair_ratio:.4f}")
print(f"electrons/holes, gap {gap:.1f} eV: {electron_ratio:.2e}")
print(f"mean trap spacing {spacing*1e7:.2f} nm")
print(f"trap-hopping/free-hole conduction at mean spacing {hop_ratio:.2e}")
print(f" (decay length {decay_length*1e7:.1f} nm, attempt rate 1e13 1/s)")
print(f"hole degeneracy p/band states {p/band_states:.2e}")
print(f"D with trap 0.05 eV deeper, same f {D_deep:.4e} cm2/s")
print(f"surface coefficient equal to 2D/L {2*D_total/thickness:.3e} cm/s")
print(f"surface time for {surface_k:.0e} cm/s: {thickness/2/surface_k:.0f} s")
print("verified")
```

Printed output:

```
temperature 900 K, kT 0.07756 eV
acceptors A 1.00e+19 cm^-3
valence band states 1.00e+21 cm^-3
trap depth 0.85 eV, K 1.7386e+16 cm^-3
mobility: holes 1.00e-01, vacancies 1.00e-04 cm2/Vs
D_h 7.7556e-03 cm2/s, D_V 3.8778e-06 cm2/s
relative permittivity 100
slab thickness 0.50 mm, both faces open
trap filling f 0.20
free holes p 4.3466e+15 cm^-3
trapped holes q 2.0000e+18 cm^-3
vacancies v 3.9978e+18 cm^-3
t_V 0.6478, t_h 0.3522
chi = dp/dP 2.7093e-03, p/P 2.1686e-03
chi*D_h 2.1012e-05 cm2/s
vacancy term t_h*D_V 1.3657e-06 cm2/s
hole term t_V*chi*D_h 1.3612e-05 cm2/s
hole term with chi=1 5.0243e-03 cm2/s
chemical diffusivity 1.4978e-05 cm2/s = 1.4978e-09 m2/s
frozen traps, from modes 5.0257e-03 cm2/s
trap-free crystal, same v 3.4678e-05 cm2/s
trap-free / trapping diffusivity 2.315
relaxation time 16.912 s, rate 5.9130e-02 1/s
filling, chi, p/P, D formula, D modes, D with p/P (cm2/s):
 0.02 1.8071e-03 1.7710e-03 1.3661e-05 1.3661e-05 1.3391e-05
 0.20 2.7093e-03 2.1686e-03 1.4978e-05 1.4978e-05 1.2261e-05
 0.80 4.1655e-02 8.6183e-03 1.2498e-05 1.2498e-05 5.5783e-06
chi/(p/P), 1/(1-f) at each filling:
 0.02 1.0204 1.0204
 0.20 1.2493 1.2500
 0.80 4.8334 5.0000
Langevin capture coefficient 1.810e-09 cm3/s
trap relaxation rate at fixed p 3.933e+07 1/s
capture rate of free holes 1.448e+10 1/s
capture coefficient for r = 100*rate 2.721e-16 cm3/s
D with r = 5*rate 1.2678e-05 cm2/s
Debye length if acceptors were mobile too 4.23 nm
D with Debye-Hueckel terms 1.5313e-05 cm2/s
change by Debye-Hueckel 2.24 %
paired/free vacancies, binding 0.3 eV: 0.0454
electrons/holes, gap 2.7 eV: 4.02e-05
mean trap spacing 4.64 nm
trap-hopping/free-hole conduction at mean spacing 1.48e-16
 (decay length 0.2 nm, attempt rate 1e13 1/s)
hole degeneracy p/band states 4.35e-06
D with trap 0.05 eV deeper, same f 9.4519e-06 cm2/s
surface coefficient equal to 2D/L 5.991e-04 cm/s
surface time for 1e-04 cm/s: 250 s
verified
```
